# Inversion-Charge Centroid and Equivalent Oxide Thickness in a Silicon Gate Stack

## The question

A metal gate lies on a 20 Å film of relative permittivity 20, a 5 Å interlayer of SiO₂ with \(\kappa_{ox}=3.9\), and silicon with \(\kappa_s=11.7\). These are model parameters. A positive gate voltage holds \(N\) electrons per unit area in the silicon. Their depth profile is \(g(z)\), with \(z\) measured into the silicon from its interface with the insulator, and

\[
\int_0^\infty g\,dz=1,\qquad z_c=\int_0^\infty z\,g\,dz=10\ \text{Å}.
\]

The algebra is in atomic units: the elementary charge, the electron mass and \(\hbar\) are 1, and the vacuum permittivity is \(1/(4\pi)\). The charge of the depleted silicon is held fixed. Since Poisson's equation is linear, that charge adds a constant to the voltage and drops out of derivatives with respect to \(N\). Below, \(\phi\) and \(V\) denote the parts of the potential and voltage caused by the \(N\) electrons and their countercharge on the gate.

The equivalent oxide thickness (EOT) is the thickness of a plain SiO₂ film with the same capacitance per area \(C=dN/dV\). Such a film of thickness \(t\) has \(C=\kappa_{ox}/(4\pi t)\), so

\[
\mathrm{EOT}=\frac{\kappa_{ox}}{4\pi}\frac{dV}{dN}.
\]

In parts (a) to (d), \(V\) is the electrostatic potential of the gate minus that of the silicon just behind the electron layer.

## (a) Find the EOT of the insulator alone.

**Answer.** The gate carries charge \(+N\) per area. There is no charge inside the insulator, so Gauss's law gives the same displacement in each film:

\[
\kappa_iF_i=4\pi N .
\]

The field \(F_i=-d\phi/dz\) points from the gate towards the silicon. Adding the drops \(F_it_i\) gives

\[
V_{ins}=4\pi N\sum_i\frac{t_i}{\kappa_i},
\qquad
\mathrm{EOT}_{ins}=\kappa_{ox}\sum_i\frac{t_i}{\kappa_i}.
\]

For this stack,

\[
\mathrm{EOT}_{ins}=3.9\left(\frac{20}{20}+\frac{5}{3.9}\right)\text{Å}=8.9\ \text{Å}.
\]

## (b) Show that a fixed centroid 1 nm inside the silicon adds approximately 0.33 nm to the EOT, whatever the shape of the profile.

**Answer.** The electron charge density is \(-Ng\). Poisson's equation, \(\kappa_s\phi''=-4\pi\rho\), becomes

\[
\phi''(z)=\frac{4\pi N}{\kappa_s}\,g(z).
\]

Let \(S(z)=\int_z^\infty g(z')\,dz'\) be the fraction of the electrons lying deeper than \(z\). Then \(S(0)=1\) and \(S'=-g\). The gate charge and the electron charge cancel, so the field they produce vanishes behind the layer. Integrating from \(z\) to infinity with \(\phi'(\infty)=0\) gives

\[
\phi'(z)=-\frac{4\pi N}{\kappa_s}S(z).
\]

The potential falls with depth, and the drop across the layer is

\[
V_s=\phi(0)-\phi(\infty)=\frac{4\pi N}{\kappa_s}\int_0^\infty S\,dz .
\]

Integration by parts gives

\[
\int_0^\infty S\,dz=\bigl[zS\bigr]_0^\infty+\int_0^\infty z\,g\,dz=z_c .
\]

The boundary term vanishes at the upper end because \(zS(z)\le\int_z^\infty z'g(z')\,dz'\), and this tail tends to zero when the centroid is finite. Hence

\[
V_s=\frac{4\pi N z_c}{\kappa_s}.
\]

The profile enters through its first moment alone. With \(z_c\) independent of \(N\), the derivative of \(V_{ins}+V_s\) gives

\[
\mathrm{EOT}=\mathrm{EOT}_{ins}+\Delta,\qquad
\Delta=\frac{\kappa_{ox}}{\kappa_s}z_c .
\]

Numerically,

\[
\Delta=\frac{3.9}{11.7}\times10\ \text{Å}=3.33\ \text{Å}=0.333\ \text{nm}.
\]

The addition is one third of the depth because silicon has three times the permittivity of SiO₂: the same charge produces one third of the field.

## (c) Find the total EOT, the loss of capacitance, and the rises in electron energy from gate to silicon at \(N=0.001\ \text{Å}^{-2}\).

**Answer.** The total is \(8.90+3.33=12.23\) Å. Capacitance is inversely proportional to EOT, so

\[
\frac{C}{C_{ins}}=\frac{8.90}{12.23}=0.728 .
\]

The stack has about 27% less capacitance than the insulator alone. If the insulator were thinned towards zero EOT, the total would tend to 3.33 Å, not to zero. The same 10 Å depth therefore matters more as the insulator improves.

An electron has charge \(-1\), so its potential energy rises where \(\phi\) falls. The rises across the insulator and the electron layer are

\[
\frac{4\pi N\,\mathrm{EOT}_{ins}}{\kappa_{ox}}
\quad\text{and}\quad
\frac{4\pi N z_c}{\kappa_s}.
\]

With lengths in Å, these are \(4\pi(0.001)(8.9)/3.9=0.0287\ \text{Å}^{-1}\) and \(4\pi(0.001)(10)/11.7=0.0107\ \text{Å}^{-1}\). Multiplication by one hartree in eV and one bohr in Å converts them to 0.413 eV and 0.155 eV. The ratio of the second to the first equals \(\Delta/\mathrm{EOT}_{ins}\), as it must for two capacitances in series.

## (d) Suppose instead that \(z_c\) varies as \(N^{-1/3}\) and equals 10 Å at the density of part (c). What is the addition there?

**Answer.** The drop \(V_s=4\pi Nz_c(N)/\kappa_s\) still holds at each density, but both factors now vary:

\[
\Delta=\frac{\kappa_{ox}}{\kappa_s}\frac{d(Nz_c)}{dN}
=\frac{\kappa_{ox}}{\kappa_s}\left(z_c+N\frac{dz_c}{dN}\right).
\]

For the given law, \(N\,dz_c/dN=-z_c/3\). Therefore

\[
\Delta=\frac23\,\frac{\kappa_{ox}}{\kappa_s}z_c=\frac23\times3.33\ \text{Å}=2.22\ \text{Å}.
\]

Added electrons move the centroid towards the interface, which offsets part of the voltage they would otherwise require. The word "fixed" in part (b) is thus a condition on the result. The law and the 10 Å are assumptions of the exercise. In silicon the \(N^{-1/3}\) law applies when the depletion charge is small compared with \(N\), and the centroid at this density is then nearer 15 Å. A larger depletion charge makes the centroid shallower and weakens its dependence on \(N\), which moves the factor from \(\tfrac23\) towards 1.

## (e) A contact to the channel senses the electrochemical potential of the electrons. Find the level-shift part of the added EOT at the onset of filling, for \(g=\tfrac12b^3z^2e^{-bz}\).

**Answer.** Let \(E_0\) be the lowest electron level, measured from a reference energy that follows the surface potential (\(-\phi(0)\) plus a constant), and let \(\mu-E_0\) be the energy to which the states above it are filled. Apart from constants, the voltage between gate and channel contacts is

\[
V_t=V_{ins}+E_0+(\mu-E_0).
\]

The term \(E_0\) takes the place of the electrostatic drop \(V_s\): the contact senses the energy of the electrons within the layer, not the potential behind them.

In a mean-field description, the electrons add to the confinement the potential energy

\[
U(z)=\phi(0)-\phi(z)=\frac{4\pi N}{\kappa_s}\int_0^zS(z')\,dz'.
\]

As \(N\to0\), first-order perturbation theory gives the level shift as the average of \(U\) over the unperturbed profile. Exchanging the order of integration,

\[
\frac{dE_0}{dN}
=\frac{4\pi}{\kappa_s}\int_0^\infty S(z')\left[\int_{z'}^\infty g(z)\,dz\right]dz'
=\frac{4\pi}{\kappa_s}\int_0^\infty S^2\,dz .
\]

Since \(0\le S\le1\), this integral cannot exceed \(\int S\,dz=z_c\). It equals \(z_c\) for a thin sheet, where \(S\) drops from 1 to 0 at \(z_c\).

The given profile belongs to the wavefunction \(u\propto ze^{-bz/2}\). Differentiating twice gives

\[
-\frac{u''}{2m}=\left(\frac{b}{2mz}-\frac{b^2}{8m}\right)u .
\]

So \(u\) solves the Schrödinger equation for a hard wall at \(z=0\) and the model confinement \(-b/(2mz)\), with energy \(-b^2/(8m)\). It has no node for \(z>0\), so it is the ground state. The mass \(m\) for motion in depth does not enter the slope once the profile is given.

The centroid is \(z_c=\tfrac12b^3(3!/b^4)=3/b\). With \(x=bz\), integration of \(g\) gives

\[
S=e^{-x}\left(1+x+\tfrac12x^2\right),
\]

\[
S^2=e^{-2x}\left(1+2x+2x^2+x^3+\tfrac14x^4\right).
\]

Using \(\int_0^\infty x^ne^{-2x}dx=n!/2^{n+1}\),

\[
\int_0^\infty S^2dz=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)
=\frac{33}{16b}=\frac{11}{16}z_c .
\]

The level-shift addition is therefore \(\tfrac{11}{16}\times3.33\ \text{Å}=2.29\) Å.

## (f) Add the effect of filling the states, for two equivalent valleys with in-plane mass \(m_t=0.19\), and compare the total with part (b).

**Answer.** Take zero temperature and one occupied subband. In the plane, the states per unit area with kinetic energy below \(\varepsilon\) fill a circle of area \(\pi k^2=2\pi m_t\varepsilon\) in wavevector space. Each spin and valley contributes \(1/(2\pi)^2\) states per unit wavevector area and unit real area. Two spins and two valleys give

\[
N=4\,\frac{2\pi m_t\varepsilon}{4\pi^2}=D\varepsilon,
\qquad D=\frac{2m_t}{\pi}=0.121 .
\]

Thus \(\mu-E_0=N/D\), which adds \(1/D\) to \(dV_t/dN\). The quantity \(D\) is the quantum capacitance per area in these units. Its equivalent thickness is

\[
\frac{\kappa_{ox}}{4\pi D}=\frac{3.9}{4\pi(0.121)}\ \text{bohr}=1.36\ \text{Å}.
\]

The terminal-voltage addition is \(2.29+1.36=3.65\) Å, or 9.5% more than the centroid value of 3.33 Å. The closeness comes from a partial cancellation. The spread of the profile lowers the electrostatic part by 1.04 Å, while filling adds 1.36 Å. For a given profile shape, the first amount scales with \(z_c\) and the second does not, so the cancellation depends on the parameters and on the shape. For this shape the two amounts are equal at \(z_c\approx13\) Å, and for deeper centroids the terminal addition is the smaller one. In a device the confinement at onset is the roughly triangular well of the depletion field, not \(-b/(2mz)\). There the factor \(\tfrac{11}{16}\) becomes about 0.75, and a centroid as shallow as 10 Å at onset needs a depletion charge near \(10^{13}\ \text{cm}^{-2}\), that is, very heavy doping.

For a thin sheet with a large density of states, the spread correction and \(1/D\) both vanish, and the two definitions of voltage give the same addition. The estimate in (e) and (f) is the mean-field value in the limit \(N\to0\). At higher density the profile responds to the added electrons, and its change must be included. Exchange, correlation, higher subbands and thermal occupation are also omitted. At temperature \(T\), \(N=Dk_BT\ln\bigl(1+e^{(\mu-E_0)/k_BT}\bigr)\), so the filling term becomes \(1/\bigl[D\,(1-e^{-N/Dk_BT})\bigr]\). It reduces to \(1/D\) only for \(N\gg Dk_BT\), about \(4\times10^{-4}\ \text{Å}^{-2}\) at 300 K, and it grows without bound as \(N\to0\). Exchange lowers \(dV_t/dN\), most strongly at low density, where its effect can be comparable to the addition itself. The 9.5% difference therefore describes this model and is not a prediction for a device.

Numbers in the example were calculated in double precision.
